# Ion hop times over a 1 eV barrier: asymptotics and corrections: test program

```python
"""Mean waiting time of a thermally activated ion hop.

Result under test: tau = exp(E / kT) / nu for one escape path, where
E is the migration barrier, nu the attempt frequency, k the Boltzmann
constant and T the temperature. For E = 1 eV and nu = 1e13 per second,
tau is near two hours at 300 K and near 0.2 microseconds at 800 K.
Independent checks: equilibrium flux over a cosine barrier, an explicit
sum over attempts, random competing hops, and quantum corrections.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

K_EV = const.k / const.e          # Boltzmann constant, eV/K
H_EV = const.h / const.e          # Planck constant, eV s
BARRIER = 1.0                     # eV
ATTEMPT = 1.0e13                  # 1/s
COLD, WARM, HOT = 300.0, 310.0, 800.0   # K
EXTRA = 0.1                       # barrier increase, eV
PERIOD = 0.3e-9                   # period of the test potential, m


def hop_time(temperature, barrier=BARRIER):
    """Arrhenius waiting time in seconds."""
    return np.exp(barrier / (K_EV * temperature)) / ATTEMPT


def cosine_potential(x, barrier):
    """Periodic potential in joules, with its minimum at x = 0."""
    return 0.5 * barrier * const.e * (1 - np.cos(2 * np.pi * x / PERIOD))


def particle_mass(barrier):
    """Mass giving the chosen small-oscillation frequency, from curvature."""
    step = PERIOD * 1e-4
    curvature = (cosine_potential(step, barrier)
                 - 2 * cosine_potential(0.0, barrier)
                 + cosine_potential(-step, barrier)) / step**2
    return curvature / (2 * np.pi * ATTEMPT)**2


def flux_time(temperature, barrier=BARRIER):
    """Inverse one-way equilibrium flux at the barrier top, by quadrature."""
    thermal = const.k * temperature
    mass = particle_mass(barrier)
    speed_scale = np.sqrt(thermal / mass)
    forward = quad(lambda u: u * np.exp(-u * u / 2), 0, 12)[0]
    norm = quad(lambda u: np.exp(-u * u / 2), -12, 12)[0]
    mean_forward_velocity = speed_scale * forward / norm
    points = 4000
    x = (np.arange(points) / points - 0.5) * PERIOD
    weights = np.exp(-cosine_potential(x, barrier) / thermal)
    well_integral = weights.sum() * PERIOD / points
    top = np.exp(-cosine_potential(PERIOD / 2, barrier) / thermal)
    return well_integral / (mean_forward_velocity * top)


# Arrhenius time against the flux; a cosine well is softer than a harmonic
# one, so the expected relative excess is kT/(4E), up to order (kT/E)^2.
excess = {}
for T in (COLD, HOT):
    small = K_EV * T / BARRIER
    excess[T] = flux_time(T) / hop_time(T) - 1
    assert abs(excess[T] - small / 4) < small**2

# Ratios: tolerances cover the temperature-dependent anharmonic excess.
time_ratio = hop_time(COLD) / hop_time(HOT)
assert abs(flux_time(COLD) / flux_time(HOT) / time_ratio - 1) < 0.02
warming_factor = hop_time(COLD) / hop_time(WARM)
assert abs(flux_time(COLD) / flux_time(WARM) / warming_factor - 1) < 1e-3
barrier_factor = {}
for T in (COLD, HOT):
    barrier_factor[T] = np.exp(EXTRA / (K_EV * T))
    measured = flux_time(T, BARRIER + EXTRA) / flux_time(T)
    assert abs(measured / barrier_factor[T] - 1) < 3e-3

# Explicit sum over attempts at the high temperature.
success = np.exp(-BARRIER / (K_EV * HOT))
chunk = 1_000_000
indices = np.arange(chunk, dtype=float)
mean_attempts, median_attempts, attempts_to_1_over_e = 0.0, 0, 0
for start in range(0, int(30 / success), chunk):
    survival = np.exp((start + indices) * np.log1p(-success))
    mean_attempts += survival.sum()
    median_attempts += np.count_nonzero(survival > 0.5)
    attempts_to_1_over_e += np.count_nonzero(survival > np.exp(-1))
assert abs(mean_attempts / ATTEMPT / hop_time(HOT) - 1) < 1e-6
assert abs(median_attempts / ATTEMPT / (np.log(2) * hop_time(HOT)) - 1) < 1e-5
assert abs(attempts_to_1_over_e / ATTEMPT / hop_time(HOT) - 1) < 1e-5

# Two equal paths: the first of two independent random hops.
# The standard error of the mean is about 0.2 percent.
rng = np.random.default_rng(12345)
draws = rng.exponential(hop_time(COLD), size=(200_000, 2))
two_path_sampled = draws.min(axis=1).mean()
assert abs(two_path_sampled / (hop_time(COLD) / 2) - 1) < 0.01

# Quantum factors on the rate: discrete well levels, and tunnelling near
# a parabolic barrier top with the same curvature magnitude as the well.
well_factor, tunnel_factor = {}, {}
for T in (COLD, HOT):
    quantum = H_EV * ATTEMPT / (K_EV * T)
    levels = np.exp(-(np.arange(400) + 0.5) * quantum).sum()
    well_factor[T] = np.sinh(quantum / 2) / (quantum / 2)
    assert abs(1 / (quantum * levels) / well_factor[T] - 1) < 1e-10
    slope = 2 * np.pi / quantum

    def transmitted(u):
        # Boltzmann weight times transmission, in a form free of overflow
        return np.exp(-u - np.logaddexp(0.0, -slope * u))

    integral = (quad(transmitted, -30, 0, limit=200)[0]
                + quad(transmitted, 0, 60, limit=200)[0])
    tunnel_factor[T] = (quantum / 2) / np.sin(quantum / 2)
    assert abs(integral / tunnel_factor[T] - 1) < 1e-6

# The estimates named in the opening comment.
assert 1.5 < hop_time(COLD) / 3600 < 2.5
assert 0.15 < hop_time(HOT) * 1e6 < 0.25

print(f"Migration barrier: {BARRIER:.1f} eV")
print(f"Attempt frequency: {ATTEMPT:.1e} 1/s")
print(f"Time per attempt: {1 / ATTEMPT:.1e} s")
print(f"Boltzmann constant: {K_EV:.5e} eV/K")
for T in (COLD, HOT):
    print(f"--- Temperature: {T:.0f} K")
    print(f"kT: {K_EV * T:.5f} eV")
    print(f"E/kT: {BARRIER / (K_EV * T):.3f} (no unit)")
    print(f"Mean attempts per hop: {np.exp(BARRIER / (K_EV * T)):.3e}")
    print(f"Hop rate: {1 / hop_time(T):.3e} 1/s")
    print(f"Mean hop time: {hop_time(T):.3e} s")
    print(f"Median hop time: {np.log(2) * hop_time(T):.3e} s")
    print(f"Time factor for +{EXTRA:.1f} eV: {barrier_factor[T]:.2f}")
    print(f"Cosine-well flux time: {flux_time(T):.3e} s")
    print(f"Cosine-well excess time: {100 * excess[T]:.2f} percent")
    print(f"h nu/kT: {H_EV * ATTEMPT / (K_EV * T):.3f} (no unit)")
    print(f"Rate factor, well levels: {well_factor[T]:.3f}")
    print(f"Rate factor, tunnelling: {tunnel_factor[T]:.3f}")
    print(f"Rate factor, both: {well_factor[T] * tunnel_factor[T]:.3f}")
print("--- Comparisons")
print(f"Mean hop time at 300 K: {hop_time(COLD) / 3600:.2f} h")
print(f"Mean hop time at 800 K: {hop_time(HOT) * 1e6:.3f} microseconds")
print(f"Time ratio, 300 K to 800 K: {time_ratio:.3e}")
print(f"Time ratio, 300 K to 310 K: {warming_factor:.2f}")
print(f"Fraction hopped by the mean time: {1 - np.exp(-1):.3f}")
print(f"Two paths at 300 K, formula: {hop_time(COLD) / 2:.3e} s")
print(f"Two paths at 300 K, sampled: {two_path_sampled:.3e} s")
print(f"Summed mean attempts at 800 K: {mean_attempts:.3e}")
print(f"Test potential period: {PERIOD * 1e9:.1f} nm")
print(f"Test particle mass: {particle_mass(BARRIER):.2e} kg")
print("checks complete")
```

Output:

```
Migration barrier: 1.0 eV
Attempt frequency: 1.0e+13 1/s
Time per attempt: 1.0e-13 s
Boltzmann constant: 8.61733e-05 eV/K
--- Temperature: 300 K
kT: 0.02585 eV
E/kT: 38.682 (no unit)
Mean attempts per hop: 6.299e+16
Hop rate: 1.588e-04 1/s
Mean hop time: 6.299e+03 s
Median hop time: 4.366e+03 s
Time factor for +0.1 eV: 47.85
Cosine-well flux time: 6.341e+03 s
Cosine-well excess time: 0.67 percent
h nu/kT: 1.600 (no unit)
Rate factor, well levels: 1.110
Rate factor, tunnelling: 1.115
Rate factor, both: 1.238
--- Temperature: 800 K
kT: 0.06894 eV
E/kT: 14.506 (no unit)
Mean attempts per hop: 1.994e+06
Hop rate: 5.015e+06 1/s
Mean hop time: 1.994e-07 s
Median hop time: 1.382e-07 s
Time factor for +0.1 eV: 4.27
Cosine-well flux time: 2.032e-07 s
Cosine-well excess time: 1.88 percent
h nu/kT: 0.600 (no unit)
Rate factor, well levels: 1.015
Rate factor, tunnelling: 1.015
Rate factor, both: 1.030
--- Comparisons
Mean hop time at 300 K: 1.75 h
Mean hop time at 800 K: 0.199 microseconds
Time ratio, 300 K to 800 K: 3.159e+10
Time ratio, 300 K to 310 K: 3.48
Fraction hopped by the mean time: 0.632
Two paths at 300 K, formula: 3.149e+03 s
Two paths at 300 K, sampled: 3.144e+03 s
Summed mean attempts at 800 K: 1.994e+06
Test potential period: 0.3 nm
Test particle mass: 8.90e-27 kg
checks complete
```
